\section*{Additive cumulative hazards and the bend in a Weibull breakdown plot, part 2}

A thin SiO$_2$ film at constant voltage can break down by wear-out (the intrinsic mode, index $i$) or at a weak place (the extrinsic mode, index $e$). Every device is assumed to have latent failure times $T_i$ and $T_e$, one for each mode acting alone, and it fails at the earlier one, $T$. The failed fraction is $F$, the surviving fraction is $S=1-F$, and the cumulative hazard is $H=-\ln S$. With an index $j=i$ or $e$, these letters refer to one mode acting alone.

For independent latent times, the first derivation multiplied the survival probabilities, $S=S_iS_e$, and so obtained $H=H_i+H_e$. The second derivation, given here, seeks the same sum from what can be recorded: the time and cause of each failure.

Each mode follows a Weibull law, $H_j=(t/\eta_j)^{\beta_j}$, with scale time $\eta_j$, shape $\beta_j$ and $\beta_e<\beta_i$. The Weibull plot shows $W=\ln H$ against $x=\ln t$, with $t$ in seconds. Each mode alone gives a straight line of slope $\beta_j$, and the lines cross at $t_c=e^{x_c}$, where $H_i=H_e$. With $\Delta=\beta_i-\beta_e$ and $D=\Delta(x-x_c)$, the combined curve has
\begin{align}
\frac{dW}{dx}&=\frac{\beta_i+\beta_e}{2}+\frac{\Delta}{2}\tanh\frac{D}{2},
\label{eq:tanh}\\
\frac{d^2W}{dx^2}&=\frac{\Delta^2}{4}\,\frac{1}{\cosh^2(D/2)} .
\label{eq:sech}
\end{align}

The example has $\beta_i=5$, $\eta_i=1000$~s, $\beta_e=0.5$, $\eta_e=10^7$~s and $t_c=359.4$~s, where 1.192\,\% have failed. The bend, taken as the middle 80\,\% of the change in slope, runs from 220.5~s to 585.6~s. The target failed fraction of 100~ppm is reached at 0.1~s with both modes and at 158.5~s with the intrinsic mode alone.

\subsection{The balance of survivors}

Consider the devices still alive at time $t$. Let $\lambda_i(t)\,dt$ be the fraction of them that fail from the intrinsic cause in the next short interval $dt$, and let $\lambda_e(t)\,dt$ be the same for the extrinsic cause. Assume that each failure has one cause. The loss of survivors is then the sum of two losses,
\begin{equation}
-\frac{dS}{dt}=\left[\lambda_i(t)+\lambda_e(t)\right]S(t).
\label{eq:balance}
\end{equation}
Dividing by $S$ turns the left-hand side into $-d\ln S/dt=dH/dt$. Since all devices are alive at the start, $H(0)=0$, and integration gives
\begin{equation}
H(t)=\int_0^t\lambda_i(s)\,ds+\int_0^t\lambda_e(s)\,ds .
\label{eq:causes}
\end{equation}
This is already a sum of two terms, and independence has not been used. But the terms are not yet $H_i$ and $H_e$. The rate $\lambda_i$ describes intrinsic failures among devices that have also escaped the extrinsic mode, whereas $H_i$ describes a population in which the extrinsic mode is absent.

Independence connects the two. Let $f_j=-dS_j/dt$ be the probability density of $T_j$. An intrinsic failure between $t$ and $t+dt$ requires $T_i$ to lie in that interval and $T_e$ to be later than $T_i$. Replacing the second condition by $T_e>t$ changes the probability only by the chance that both times fall in the same interval, which is of order $dt^2$. For independent times the probability is therefore $f_i(t)\,dt\,S_e(t)$. In the same way, the extrinsic failures in this interval are the fraction $f_e(t)\,dt\,S_i(t)$ of all devices. The total loss of survivors is then
\begin{equation}
-\frac{dS}{dt}=f_iS_e+f_eS_i=-\frac{d(S_iS_e)}{dt},
\end{equation}
and since $S$ and $S_iS_e$ both start at one, $S=S_iS_e$ follows from the balance itself. Dividing the intrinsic failures by this surviving fraction and by $dt$ gives
\begin{equation}
\lambda_i(t)=\frac{f_i(t)\,S_e(t)}{S_i(t)\,S_e(t)}=\frac{f_i(t)}{S_i(t)}=h_i(t),
\label{eq:identify}
\end{equation}
where $h_i=-d\ln S_i/dt=dH_i/dt$ is the hazard rate of the intrinsic mode acting alone. The factor $S_e$ cancels: removing devices by the extrinsic mode thins the population but does not select among intrinsic strengths. Exchanging the indices gives $\lambda_e=h_e$. The integrals in (\ref{eq:causes}) are then $H_i$ and $H_e$, and
\begin{equation}
H(t)=H_i(t)+H_e(t)
\end{equation}
follows again.

For $\beta_e<1$ the rate $h_e=\beta_e t^{\beta_e-1}/\eta_e^{\beta_e}$ is infinite at $t=0$. The power $\beta_e-1$ is greater than $-1$, so the integral from zero converges to $(t/\eta_e)^{\beta_e}$ and the argument stands.

The balance also gives the fraction of all devices that have failed from each cause by time $t$:
\begin{equation}
I_i(t)=\int_0^t f_i\,S_e\,ds,\qquad
I_e(t)=\int_0^t f_e\,S_i\,ds .
\end{equation}
Their sum is $F$, because $f_iS_e+f_eS_i=-d(S_iS_e)/dt$. These integrals were evaluated numerically at six times from 0.1~s to 1300~s, and $-\ln(1-I_i-I_e)$ was compared with $H_i+H_e$. The test required agreement to a relative accuracy of $10^{-8}$ and was met.

\subsection{The bend as a change of the dominant rate}

The slope of the Weibull plot can be read from the rates. Since $W=\ln H$ and $dx=dt/t$,
\begin{equation}
\frac{dW}{dx}=\frac{t}{H}\frac{dH}{dt}=\frac{t\,(h_i+h_e)}{H}.
\end{equation}
For a Weibull mode, $t\,h_j=t\,dH_j/dt=\beta_jH_j$. With the intrinsic part of the cumulative hazard written as $q=H_i/H$, so that $H_e/H=1-q$,
\begin{equation}
\frac{dW}{dx}=\beta_i q+\beta_e(1-q)=\beta_e+\Delta\,q .
\label{eq:slope}
\end{equation}
The slope is the average of the two shapes, weighted by the contributions to $H$. To find how it changes, differentiate $\ln q=\ln H_i-\ln H$:
\begin{equation}
\frac{1}{q}\frac{dq}{dx}=\beta_i-(\beta_e+\Delta q)=\Delta(1-q).
\end{equation}
Hence
\begin{equation}
\frac{d^2W}{dx^2}=\Delta\,\frac{dq}{dx}=\Delta^2q(1-q),
\label{eq:curv}
\end{equation}
which is positive for $\Delta\neq0$, since $q$ lies between zero and one.

This agrees with the first derivation. From $H_i/H_e=(t/t_c)^{\Delta}=e^{D}$, with $D=\Delta(x-x_c)$, one has $q=e^{D}/(1+e^{D})=\tfrac12[1+\tanh(D/2)]$. Inserted in (\ref{eq:slope}) and (\ref{eq:curv}), this reproduces (\ref{eq:tanh}) and (\ref{eq:sech}). At 700~s, for example, $H_i=0.1681$ and $H_e=0.0084$, so $q=0.953$ and the slope is $0.5+4.5\times0.953=4.79$. Slopes and curvatures obtained by finite differences from the integrated $F$ passed the test against these formulas between 100~s and 1200~s.

\subsection{Accumulated and fresh failures}

The crossing time $t_c$ marks equal cumulative hazards, not equal rates. The rates are equal when $\beta_iH_i=\beta_eH_e$, that is, when $(t/t_c)^{\Delta}=\beta_e/\beta_i$. This happens at
\begin{equation}
t_h=t_c\left(\frac{\beta_e}{\beta_i}\right)^{1/\Delta}=359.4\ \mathrm{s}\times(0.1)^{1/4.5}=215.4\ \mathrm{s}.
\end{equation}
The steeper mode takes over the current failures before it has caught up in the accumulated hazard. At $t_c$, where $H_i=H_e$, the extrinsic share of the devices failing at that moment is
\begin{equation}
\frac{h_e}{h_i+h_e}=\frac{\beta_e}{\beta_i+\beta_e}=\frac{0.5}{5.5}=9.1\,\% ,
\end{equation}
while the extrinsic share of all failures up to $t_c$ is 50.12\,\%. An analysis of failed parts thus gives very different answers for the latest failures and for the whole collection.

The small excess over one half has a simple origin. Let $G=H_e-H_i$, which is zero at $t=0$ and at $t_c$ and positive in between. With $I_e-I_i=\int(h_e-h_i)S\,ds$, $h_e-h_i=dG/ds$ and $dS/ds=-(h_i+h_e)S$, integration by parts gives
\begin{equation}
I_e(t_c)-I_i(t_c)=\Big[G\,S\Big]_0^{t_c}+\int_0^{t_c}G\,(h_i+h_e)\,S\,ds>0 ,
\end{equation}
since the bracket vanishes. The extrinsic failures come earlier, when more devices are left to fail.

\subsection{Larger area}

Let a large device consist of $N$ equal patches that fail independently, each exposed to both modes, and let the first failed patch end the device. The survival probabilities multiply, so $H$ becomes $NH$ and $W$ becomes $W+\ln N$. The whole curve moves up without changing its form. Both lines rise by the same amount, and $t_c$ stays where it was. This would not hold for defects tied to the edge or to a contact, whose number does not grow in proportion to the area.

For $N=100$ the shift is 4.61, and the failed fraction at $t_c$ grows from 1.19\,\% to $1-e^{-1.199}=69.85\,\%$. The crossing then falls within the range of a small sample. The upper end of the bend does not, since only about 0.05\,\% of the large devices survive to 585.6~s. The price is a shorter life. Solving $N(t/\eta_j)^{\beta_j}=H$ for $t$ shows that a lifetime governed by one mode scales as $N^{-1/\beta_j}$. In the model, the true lifetime at 100~ppm drops from 0.1~s by the factor $100^{2}=10^4$ to $10^{-5}$~s. For a real device, the assumption of a constant voltage from the start would have to be checked at so short a time. The intrinsic-only value falls merely from 158.5~s to 63.1~s.

\subsection{What each derivation assumes}

The first derivation uses the independence of the latent times in one step, the product $S=S_iS_e$. It needs this product only at equal arguments, $P(T_i>t,T_e>t)=S_i(t)S_e(t)$, whereas independence asserts it for every pair of times. Because $H=-\ln S$, the product at equal arguments is both sufficient and necessary for the sum. No densities are needed. The survival functions may have steps, and both modes may strike at the same instant. On the other hand, the argument speaks from the outset about times of which one is never observed.

The second derivation needs densities and a single cause for each failure. In return, it separates two statements. The additivity of the observed rates, (\ref{eq:causes}), holds with or without independence. The identification of each observed rate with the hazard rate of a mode acting alone, (\ref{eq:identify}), is where independence enters. The identification is what matters if one mode is to be removed, for instance by a cleaner process, and the remaining lifetime predicted.

Records of failure time and cause, taken at one stress and one area, cannot decide whether the identification is right. Given any measured $\lambda_i$ and $\lambda_e$, one can imagine independent latent times having these as their hazard rates, provided that a latent time may be infinite in some of the devices. By the second derivation they would produce the same survival and the same failures from each cause. Independence must therefore be supported by other evidence.

A case of complete dependence shows what is at stake. Let one random strength $E$, with $P(E>u)=e^{-u}$, fix both times through $H_i(T_i)=E$ and $H_e(T_e)=E$. Each mode alone still has the survival $P(E>H_j)=e^{-H_j}$. A device survives both if $E$ exceeds the larger cumulative hazard, so
\begin{equation}
H=\max(H_i,H_e).
\end{equation}
The smooth bend becomes a sharp corner. In the language of rates, the extrinsic mode strikes first in every device that fails before $t_c$, so $\lambda_i=0$ there although $h_i$ is not zero. At $t_c$ the failed fraction is 0.598\,\%, about half of the independent value; sampling gave 0.589\,\%.

The assumption that every device carries the extrinsic mode plays another part. Suppose that only a fraction $p$ does, and that the intrinsic mode is the same in all devices. Averaging over the two groups gives $S=S_i\,(1-p+pS_e)$, and
\begin{equation}
H=H_i-\ln(1-p+pS_e).
\end{equation}
There are still two added terms, as both derivations require, if a device without the defect is assigned an infinite $T_e$. But the second term is no longer a Weibull hazard. It saturates at $-\ln(1-p)$ once the defective devices have died. If this happens well before wear-out sets in, the plot first flattens and then steepens.

With $p=0.01$, $\beta_e=0.5$ and an extrinsic scale time of 1~s, the saturation value is 0.01005. The slope is 0.49 at 0.001~s, falls to a shallow minimum of about 0.002 near 70~s, and reaches 4.95 at 1000~s. The plot is not convex, so it cannot come from two independent Weibull modes shared by all devices. The plateau is clear only if the defective devices die well before wear-out sets in, and it is seen only if the data extend to such low fractions. It does not prove that there is a subpopulation: a weakness shared by all devices, with a hazard rate that dies out early, can give the same plot. The numerical output follows.

\section*{Numbers as computed}
\begin{verbatim}
intrinsic shape 5.0, scale 1000 s
extrinsic shape 0.5, scale 1.0e+07 s
crossover of cumulative hazards t_c = 359.4 s
each cumulative hazard at t_c = 0.005995
failed fraction at t_c = 1.192 %
same, by sampling = 1.219 %
W of either line at t_c = -5.1169
W of combined curve at t_c = -4.4237
difference = 0.6931
slope at t_c = 2.750
curvature at t_c = 5.062
bend from 220.5 s to 585.6 s
time ratio across bend = 2.655
table: t (s), H_i, H_e, F (%), W, slope
    0.1 1.000e-20 1.000e-04   0.0100  -9.2103 0.500
   10.0 1.000e-10 1.000e-03   0.1000  -6.9078 0.500
  100.0 1.000e-05 3.162e-03   0.3167  -5.7533 0.514
  359.4 5.995e-03 5.995e-03   1.1918  -4.4237 2.750
  700.0 1.681e-01 8.367e-03  16.1748  -1.7348 4.787
 1000.0 1.000e+00 1.000e-02  63.5781   0.0100 4.955
hazard rates equal at t_h = 215.4 s
extrinsic share of failures up to t_c = 50.12 %
extrinsic share of fresh failures at t_c = 9.09 %
lifetime at 1 % failures, both modes = 335.6 s
same, intrinsic only = 398.5 s
same, extrinsic only = 1010.1 s
target failed fraction = 100 ppm
true lifetime at target = 0.1000 s
intrinsic-only lifetime at target = 158.5 s
intrinsic-only overestimate = 1585 times
10 % and 90 % failure times = 627.7 s, 1180.4 s
slope of line through them = 4.884
lifetime from that line = 150.9 s
overestimate by that line = 1509 times
area factor = 100, shift of W = 4.6052
large-area crossover = 359.4 s
large-area failed fraction at t_c = 69.85 %
large-area lifetime at target = 1.000e-05 s
large-area intrinsic-only lifetime = 63.1 s
shared ranking: sampled F at t_c = 0.589 %
shared ranking: F from larger hazard = 0.598 %
subpopulation fraction = 1.0 %, extrinsic scale = 1.0 s
subpopulation: H at 100 s = 0.010060
subpopulation: saturation -ln(1-p) = 0.010050
subpopulation: slope at 0.001 s = 0.492
subpopulation: least slope = 0.0018 at 70.8 s
subpopulation: slope at 1000 s = 4.950
\end{verbatim}
